# Multistart phase mapping of a clamped BaTiO3 film: test program

```python
"""Phase diagram of a clamped (001) BaTiO3 film from a Landau polynomial.

Result under test: clamping the in-plane strains (S1 = S2 = misfit, S6 = 0)
with a free top surface changes only the quadratic and quartic coefficients
of the polynomial in the polarisation P; a multistart Newton search then finds
the global minimum, whose components name the phase.
Symbols: P polarisation (C/m^2), x = P^2, T temperature (K), misfit = strain,
s11 s12 s44 compliances (1/MPa), Q11 Q12 Q44 electrostriction (m^4/C^2),
A... stress-free Landau coefficients. Energies are in MJ/m^3 (= MPa).
Phase letters: p para, c (0,0,P3), a (P1,0,0), A (P1=P2,0),
m (P1,0,P3), r (P1=P2,P3), u unequal nonzero P1 and P2.
All material parameters are rough, rounded values typical of BaTiO3.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize

A0, T0 = 0.41, 388.0
A11, A12 = -210.0, 800.0
A111, A112, A123 = 1300.0, -2000.0, -2500.0
A1111, A1112, A1122, A1123 = 39000.0, 25000.0, 16000.0, 14000.0
Q11, Q12, Q44 = 0.10, -0.034, 0.058
s11, s12, s44 = 9.0e-6, -3.2e-6, 8.2e-6
ZERO_P = 1e-3          # components below this count as zero, C/m^2

# Renormalised quartic coefficients of the clamped film
det = s11**2 - s12**2
F11 = A11 + ((Q11**2 + Q12**2)*s11 - 2*Q11*Q12*s12)/(2*det)
F33 = A11 + Q12**2/(s11 + s12)
F12 = (A12 + (2*Q11*Q12*s11 - (Q11**2 + Q12**2)*s12)/det
       + Q44**2/(2*s44))
F13 = A12 + Q12*(Q11 + Q12)/(s11 + s12)
# The quartic energy is x.M.x/2
BULK_M = np.full((3, 3), A12) + np.eye(3)*(2*A11 - A12)
FILM_M = np.array([[2*F11, F12, F13], [F12, 2*F11, F13], [F13, F13, 2*F33]])


def bulk_b(T):
    """Quadratic coefficients of the stress-free crystal."""
    a = A0*(np.asarray(T, float) - T0)
    return np.stack([a, a, a], axis=-1)


def film_b(misfit, T):
    """Quadratic coefficients of the clamped film."""
    misfit, T = np.broadcast_arrays(np.asarray(misfit, float),
                                    np.asarray(T, float))
    a = A0*(T - T0)
    inplane = a - misfit*(Q11 + Q12)/(s11 + s12)
    normal = a - misfit*2*Q12/(s11 + s12)
    return np.stack([inplane, inplane, normal], axis=-1)


def energy(P, b, M):
    x = P*P
    s, s2, s3, s4 = [(x**n).sum(-1) for n in (1, 2, 3, 4)]
    xyz = x[..., 0]*x[..., 1]*x[..., 2]
    return ((b*x).sum(-1) + 0.5*((x @ M)*x).sum(-1)
            + A111*s3 + A112*(s*s2 - s3) + A123*xyz
            + A1111*s4 + A1112*(s*s3 - s4) + A1122*(s2*s2 - s4)/2
            + A1123*xyz*s)


def derivatives(P, b, M):
    """Gradient and Hessian with respect to P, through x = P^2."""
    x = P*P
    x2, x3 = x*x, x*x*x
    s = x.sum(-1, keepdims=True)
    s2 = x2.sum(-1, keepdims=True)
    s3 = x3.sum(-1, keepdims=True)
    pair = x[..., [1, 2, 0]]*x[..., [2, 0, 1]]
    xyz = x[..., :1]*pair[..., :1]
    g = (b + x @ M + 3*A111*x2 + A112*(2*x*(s - x) + s2 - x2) + A123*pair
         + 4*A1111*x3 + A1112*(3*x2*(s - x) + s3 - x3)
         + 2*A1122*x*(s2 - x2) + A1123*(pair*s + xyz))
    diag = (np.diag(M) + 6*A111*x + 2*A112*(s - x) + 12*A1111*x2
            + 6*A1112*x*(s - x) + 2*A1122*(s2 - x2) + 2*A1123*pair)
    H = np.empty(P.shape + (3,))
    for i in range(3):
        H[..., i, i] = 4*x[..., i]*diag[..., i] + 2*g[..., i]
    for i, j, k in ((0, 1, 2), (0, 2, 1), (1, 2, 0)):
        xi, xj, xk = x[..., i], x[..., j], x[..., k]
        h = (M[i, j] + 2*A112*(xi + xj) + A123*xk
             + 3*A1112*(xi**2 + xj**2) + 4*A1122*xi*xj
             + A1123*xk*(s[..., 0] + xi + xj))
        H[..., i, j] = H[..., j, i] = 4*P[..., i]*P[..., j]*h
    return 2*P*g, H


def relax(P, b, M):
    """Descend from all rows of P at once by safeguarded Newton steps."""
    P = P.copy()
    E = energy(P, b, M)
    scale = np.ones(len(P))
    live = np.arange(len(P))
    for _ in range(300):
        g, H = derivatives(P[live], b[live], M)
        keep = np.linalg.norm(g, axis=1) > 1e-9
        live, g, H = live[keep], g[keep], H[keep]
        if live.size == 0:
            break
        lam, V = np.linalg.eigh(H)
        modes = np.einsum('nij,ni->nj', V, g)/np.maximum(abs(lam), 1e-6)
        step = -np.einsum('nij,nj->ni', V, modes)
        length = np.linalg.norm(step, axis=1)
        step *= np.minimum(1.0, 0.1/np.maximum(length, 1e-30))[:, None]
        trial = P[live] + scale[live, None]*step
        E_trial = energy(trial, b[live], M)
        ok = E_trial <= E[live] + 1e-12
        P[live[ok]] = trial[ok]
        E[live[ok]] = E_trial[ok]
        scale[live] = np.where(ok, np.minimum(1, 4*scale[live]),
                               scale[live]/4)
    return P, E


LATTICE = np.array(list(itertools.product((0.03, 0.17, 0.31),
                                          (0.05, 0.19, 0.33),
                                          (0.04, 0.18, 0.32))))
# The origin is always stationary; its well, and those on the axes, can be
# too shallow for the lattice near a weakly first-order transition.
SPECIAL = np.array([[0.0, 0.0, 0.0], [0.002, 0.003, 0.10],
                    [0.10, 0.003, 0.002]])
STARTS = np.vstack([LATTICE, SPECIAL])
N_LAT = len(LATTICE)


def multistart(b, M):
    """Return the best |P| per row of b, all end points, all energies."""
    n, k = len(b), len(STARTS)
    P, E = relax(np.tile(STARTS, (n, 1)), np.repeat(b, k, axis=0), M)
    P, E = abs(P).reshape(n, k, 3), E.reshape(n, k)
    return P[np.arange(n), E.argmin(1)], P, E


def film_phase(P):
    on = P > ZERO_P
    inplane = int(on[0]) + int(on[1])
    if inplane == 2 and abs(P[0] - P[1]) > ZERO_P:
        return 'u'
    return {(0, 0): 'p', (0, 1): 'c', (1, 0): 'a', (1, 1): 'm',
            (2, 0): 'A', (2, 1): 'r'}[(inplane, int(on[2]))]


def bulk_phase(P):
    return 'CTOR'[int((P > ZERO_P).sum())]


def boundaries(values, to_b, M, namer):
    """Scan a line, then bisect every change of phase."""
    names = [namer(P) for P in multistart(to_b(values), M)[0]]
    found = []
    for i in range(len(values) - 1):
        if names[i] != names[i + 1]:
            lo, hi = values[i], values[i + 1]
            for _ in range(18):
                mid = (lo + hi)/2
                P = multistart(to_b(np.array([mid])), M)[0][0]
                if namer(P) == names[i]:
                    lo = mid
                else:
                    hi = mid
            found.append(((lo + hi)/2, names[i], names[i + 1]))
    return found


# Direct elastic energy from the full 6x6 stiffness
compliance = np.diag([s11]*3 + [s44]*3)
for i, j in itertools.permutations(range(3), 2):
    compliance[i, j] = s12
STIFF = np.linalg.inv(compliance)


def clamped_energy(P, misfit, T, extra=()):
    """Minimise over the free strains; extra adds free strain directions."""
    x = P*P
    spontaneous = np.concatenate([Q12*x.sum() + (Q11 - Q12)*x,
                                  Q44*np.array([P[1]*P[2], P[0]*P[2],
                                                P[0]*P[1]])])
    gap = np.array([misfit, misfit, 0, 0, 0, 0]) - spontaneous
    free = np.array([np.eye(6)[i] for i in (2, 3, 4)]
                    + [np.array(v, float) for v in extra]).T
    u = np.linalg.solve(free.T @ STIFF @ free, -free.T @ STIFF @ gap)
    rest = gap + free @ u
    return energy(P, bulk_b(T), BULK_M) + 0.5*rest @ STIFF @ rest


rng = np.random.default_rng(7)
worst_elastic = 0.0
for _ in range(200):
    P = rng.uniform(-0.4, 0.4, 3)
    misfit, T = rng.uniform(-0.012, 0.012), rng.uniform(100, 750)
    formula = (energy(P, film_b(misfit, T), FILM_M)
               + misfit**2/(s11 + s12))
    worst_elastic = max(worst_elastic,
                        abs(formula - clamped_energy(P, misfit, T)))
    b = film_b(misfit, T)
    g, H = derivatives(P, b, FILM_M)
    h = 1e-5
    for i in range(3):
        d = h*np.eye(3)[i]
        slope = (energy(P + d, b, FILM_M) - energy(P - d, b, FILM_M))/(2*h)
        curve = (derivatives(P + d, b, FILM_M)[0]
                 - derivatives(P - d, b, FILM_M)[0])/(2*h)
        assert abs(slope - g[i]) < 1e-4*(1 + abs(g[i]))
        assert np.allclose(curve, H[i], rtol=1e-4, atol=1e-2)
assert worst_elastic < 1e-8


def one_component_onset(quartic):
    """Critical quadratic coefficient and x at a one-component transition."""
    if quartic >= 0:
        return 0.0, 0.0
    x = (-2*A111 + np.sqrt(4*A111**2 - 12*quartic*A1111))/(6*A1111)
    return -(quartic*x + A111*x**2 + A1111*x**3), x


def curie_c(misfit):
    return T0 + (one_component_onset(F33)[0]
                 + 2*misfit*Q12/(s11 + s12))/A0


# Stress-free crystal
bulk = boundaries(np.arange(150.0, 421.0, 3.0), bulk_b, BULK_M, bulk_phase)
bulk_crit, bulk_x = one_component_onset(A11)
assert ''.join(t[1] for t in bulk) + bulk[-1][2] == 'ROTC'
assert abs(bulk[-1][0] - (T0 + bulk_crit/A0)) < 0.01

# Film map
misfits = np.linspace(-0.012, 0.012, 49)
temps = np.arange(750.0, 99.0, -50.0)
TT, EE = np.meshgrid(temps, misfits, indexing='ij')
map_b = film_b(EE.ravel(), TT.ravel())
best, ends, energies = multistart(map_b, FILM_M)
names = np.array([film_phase(P) for P in best])
E_best = energies.min(1)
g, H = derivatives(best, map_b, FILM_M)
assert np.linalg.norm(g, axis=1).max() < 1e-8
assert np.linalg.eigvalsh(H).min() > -1e-4
# Only lattice starts are counted: the origin misses every ordered phase
hits = energies[:, :N_LAT] < E_best[:, None] + 1e-7
misses = (~hits).sum(0)
assert misses.max() > 0
few = np.r_[np.arange(0, N_LAT, 2), np.arange(N_LAT, len(STARTS))]
few_best = ends[np.arange(len(best)), few[energies[:, few].argmin(1)]]
few_changes = sum(film_phase(P) != n for P, n in zip(few_best, names))

# Exhaustive grid and an independent optimiser at random map points
axis = np.linspace(0, 0.45, 46)
cube = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'),
                -1).reshape(-1, 3)
audit = rng.choice(len(best), 40, replace=False)
worst_gap, lowest_excess = 0.0, np.inf
for i in audit:
    values = energy(cube, map_b[i], FILM_M)
    worst_gap = max(worst_gap, values.min() - E_best[i])
    polished = minimize(energy, cube[values.argmin()],
                        args=(map_b[i], FILM_M), method='BFGS').fun
    lowest_excess = min(lowest_excess, polished - E_best[i])
assert lowest_excess > -1e-6 and worst_gap < 0.15

# Transition temperatures at -1 % and +1 %
T_scan = np.array([600.0, 650.0, 700.0, 750.0])
T_c = boundaries(T_scan, lambda T: film_b(-0.01, T), FILM_M, film_phase)[-1]
T_aa = boundaries(T_scan, lambda T: film_b(0.01, T), FILM_M, film_phase)[-1]
T_aa_formula = T0 + 0.01*(Q11 + Q12)/((s11 + s12)*A0)
assert T_c[1:] == ('c', 'p') and abs(T_c[0] - curie_c(-0.01)) < 0.01
assert T_aa[1:] == ('A', 'p') and abs(T_aa[0] - T_aa_formula) < 0.02

# Where the lattice starts end just above the p-c transition
above = 0.008
b_above = film_b(np.array([-0.01]), curie_c(-0.01) + above)
near_ends = [film_phase(P)
             for P in multistart(b_above, FILM_M)[1][0][:N_LAT]]

# Boundaries at 300 K
room = boundaries(np.linspace(-0.012, 0.012, 241),
                  lambda e: film_b(e, 300.0), FILM_M, film_phase)

# Main example: 20 nm film, -1 %, 300 K
e0, T_use, thickness = -0.01, 300.0, 20e-9
b0 = film_b(np.array([e0]), T_use)
P_use = multistart(b0, FILM_M)[0][0]
roots = np.roots([4*A1111, 3*A111, 2*F33, b0[0, 2]])
x_root = max(r.real for r in roots if abs(r.imag) < 1e-9)
assert film_phase(P_use) == 'c' and abs(P_use[2]**2 - x_root) < 1e-9

# Neglected effects
screening = 0.02e-9    # total of both electrodes, rough
shift = screening/(2*epsilon_0*thickness)/1e6
b_dep = b0.copy()
b_dep[0, 2] += shift
P_dep = multistart(b_dep, FILM_M)[0][0]
burgers, poisson = 0.40e-9, -s12/s11


def equilibrium_misfit(h):
    return burgers*(np.log(h/burgers) + 1)/(8*np.pi*(1 + poisson)*h)


h_crit = brentq(lambda h: equilibrium_misfit(h) - abs(e0), burgers, 1e-6)
e_relaxed = -equilibrium_misfit(thickness)
P_relaxed = multistart(film_b(np.array([e_relaxed]), T_use), FILM_M)[0][0]
d_alpha = -2e-6        # substrate minus film expansion, 1/K, rough
T_drift = brentq(lambda T: T - curie_c(e0 + d_alpha*(T - T_use)), 500, 900)
T_quantum = 160.0      # saturation temperature, rough


def effective_T(T):
    return T_quantum/2/np.tanh(T_quantum/(2*T))


e_twin = 0.008
b_twin = film_b(np.array([e_twin]), T_use)
P_single, _, E_single = multistart(b_twin, FILM_M)
assert P_single[0, 2] < ZERO_P
E_single = E_single.min() + e_twin**2/(s11 + s12)
gains = []
for direction in ((1, -1, 0, 0, 0, 0), (0, 0, 0, 0, 0, 1)):
    def twin(p, direction=direction):
        return clamped_energy(np.array([p[0], p[1], 0.0]), e_twin, T_use,
                              (direction,))
    lowest = min(minimize(twin, start, method='Nelder-Mead',
                          options={'xatol': 1e-7, 'fatol': 1e-10}).fun
                 for start in ((0.3, 0.03), (0.2, 0.22)))
    gains.append(E_single - lowest)
wall_energy = 0.010    # J/m^2, rough

print("INPUTS (rough BaTiO3 values; energies in MJ/m^3, P in C/m^2)")
print(f"a1 = {A0}*(T-{T0:.0f} K); a11, a12 = {A11:.0f}, {A12:.0f}")
print(f"a111, a112, a123 = {A111:.0f}, {A112:.0f}, {A123:.0f}")
print(f"a1111, a1112, a1122, a1123 = {A1111:.0f}, {A1112:.0f},"
      f" {A1122:.0f}, {A1123:.0f}")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"s11, s12, s44 = {s11*1e6:.1f}, {s12*1e6:.1f}, {s44*1e6:.1f} 1/TPa")
print(f"film a11*, a33*, a12*, a13* = {F11:.1f}, {F33:.1f},"
      f" {F12:.1f}, {F13:.1f}")
print(f"elastic elimination, largest error = {worst_elastic:.1e} MJ/m^3")
print("bulk transitions: " + ", ".join(f"{a}-{c} {t:.1f} K"
                                       for t, a, c in bulk))
print(f"P jump at Curie point: bulk {100*np.sqrt(bulk_x):.1f},"
      f" c film {100*np.sqrt(one_component_onset(F33)[1]):.1f} uC/cm2")
print(f"MAP: misfit {100*misfits[0]:.1f} to {100*misfits[-1]:.1f} %,"
      f" step {100*(misfits[1]-misfits[0]):.2f} %")
for T, row in zip(temps, names.reshape(TT.shape)):
    print(f"{T:4.0f} K {''.join(row)}")
print("map counts: " + ", ".join(f"{n} {(names == n).sum()}"
                                for n in 'pcaAmru'))
print(f"points {len(best)}, starts per point {len(STARTS)}"
      f" ({N_LAT} lattice)")
print(f"points missed by one lattice start: best {misses.min()},"
      f" worst {misses.max()}")
print(f"fewest lattice starts reaching a winner = {hits.sum(1).min()}")
print(f"labels changed with {len(few)} starts = {few_changes}")
print(f"audit of {len(audit)} points: largest grid excess"
      f" {worst_gap:.3f} MJ/m^3")
print(f"audit: lowest polished excess = {lowest_excess:.1e} MJ/m^3")
for e, left, right in room:
    print(f"300 K boundary {left}-{right}: misfit {100*e:+.3f} %")
print(f"-1 %: p-c at {T_c[0]:.2f} K, formula {curie_c(-0.01):.2f} K")
print(f"{above} K above it, lattice starts ending in p:"
      f" {near_ends.count('p')}, in c: {near_ends.count('c')}")
print(f"+1 %: p-A at {T_aa[0]:.2f} K, formula {T_aa_formula:.2f} K")
print(f"EXAMPLE -1 %, 300 K: a1* {b0[0, 0]:.1f}, a3* {b0[0, 2]:.1f}")
print(f"phase {film_phase(P_use)}, P3 = {100*P_use[2]:.2f} uC/cm2")
print(f"film {thickness*1e9:.0f} nm, screening {screening*1e9:.2f} nm:"
      f" a3 shift {shift:.1f} = {shift/A0:.0f} K")
print(f"with that field: phase {film_phase(P_dep)},"
      f" P3 = {100*P_dep[2]:.2f} uC/cm2")
print(f"dislocations: Burgers {burgers*1e9:.2f} nm, critical"
      f" thickness {h_crit*1e9:.1f} nm")
print(f"relaxed misfit {100*e_relaxed:.2f} %: phase"
      f" {film_phase(P_relaxed)}, P3 = {100*P_relaxed[2]:.2f} uC/cm2")
print(f"expansion difference {d_alpha*1e6:.0f}e-6 /K:"
      f" p-c moves to {T_drift:.1f} K")
print(f"quantum saturation ({T_quantum:.0f} K): 100 K acts as"
      f" {effective_T(100):.0f} K, 300 K as {effective_T(300):.0f} K")
print(f"+0.8 %, 300 K single domain: phase {film_phase(P_single[0])},"
      f" P1 = {100*P_single[0, 0]:.2f} uC/cm2")
print(f"twin energy gain: normal-strain {gains[0]:.3f},"
      f" shear {gains[1]:.3f} MJ/m^3")
print(f"wall energy {wall_energy*1e3:.0f} mJ/m2: shear twins pay above"
      f" width {wall_energy/(gains[1]*1e6)*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough BaTiO3 values; energies in MJ/m^3, P in C/m^2)
a1 = 0.41*(T-388 K); a11, a12 = -210, 800
a111, a112, a123 = 1300, -2000, -2500
a1111, a1112, a1122, a1123 = 39000, 25000, 16000, 14000
Q11, Q12, Q44 = 0.1, -0.034, 0.058 m^4/C^2
s11, s12, s44 = 9.0, -3.2, 8.2 1/TPa
film a11*, a33*, a12*, a13* = 345.7, -10.7, 644.7, 413.1
elastic elimination, largest error = 5.7e-14 MJ/m^3
bulk transitions: R-O 201.1 K, O-T 282.0 K, T-C 398.0 K
P jump at Curie point: bulk 18.1, c film 6.0 uC/cm2
MAP: misfit -1.2 to 1.2 %, step 0.05 %
 750 K ppppppppppppppppppppppppppppppppppppppppppppppppp
 700 K cccppppppppppppppppppppppppppppppppppppppppppppAA
 650 K ccccccpppppppppppppppppppppppppppppppppppppAAAAAA
 600 K ccccccccccppppppppppppppppppppppppppppppAAAAAAAAA
 550 K cccccccccccccpppppppppppppppppppppppAAAAAAAAAAAAA
 500 K cccccccccccccccccppppppppppppppppAAAAAAAAAAAAAAAA
 450 K ccccccccccccccccccccpppppppppAAAAAAAAAAAAAAAAAAAA
 400 K ccccccccccccccccccccccccpAAAAAAAAAAAAAAAAAAAAAAAA
 350 K ccccccccccccccccccccccccrAAAAAAAAAAAAAAAAAAAAAAAA
 300 K ccccccccccccccccccccccrrrrrAAAAAAAAAAAAAAAAAAAAAA
 250 K ccccccccccccccccccccrrrrrrrrrAAAAAAAAAAAAAAAAAAAA
 200 K cccccccccccccccccrrrrrrrrrrrrrrAAAAAAAAAAAAAAAAAA
 150 K cccccccccccccccrrrrrrrrrrrrrrrrrrAAAAAAAAAAAAAAAA
 100 K ccccccccccccrrrrrrrrrrrrrrrrrrrrrrrrAAAAAAAAAAAAA
map counts: p 209, c 203, a 0, A 203, m 0, r 71, u 0
points 686, starts per point 30 (27 lattice)
points missed by one lattice start: best 0, worst 2
fewest lattice starts reaching a winner = 4
labels changed with 17 starts = 0
audit of 40 points: largest grid excess 0.023 MJ/m^3
audit: lowest polished excess = 0.0e+00 MJ/m^3
300 K boundary c-r: misfit -0.110 %
300 K boundary r-A: misfit +0.128 %
-1 %: p-c at 674.00 K, formula 674.00 K
0.008 K above it, lattice starts ending in p: 0, in c: 27
+1 %: p-A at 665.54 K, formula 665.54 K
EXAMPLE -1 %, 300 K: a1* 77.7, a3* -153.3
phase c, P3 = 30.36 uC/cm2
film 20 nm, screening 0.02 nm: a3 shift 56.5 = 138 K
with that field: phase c, P3 = 27.97 uC/cm2
dislocations: Burgers 0.40 nm, critical thickness 3.8 nm
relaxed misfit -0.29 %: phase c, P3 = 26.37 uC/cm2
expansion difference -2e-6 /K: p-c moves to 696.7 K
quantum saturation (160 K): 100 K acts as 120 K, 300 K as 307 K
+0.8 %, 300 K single domain: phase A, P1 = 24.11 uC/cm2
twin energy gain: normal-strain -0.000, shear 0.729 MJ/m^3
wall energy 10 mJ/m2: shear twins pay above width 13.7 nm
ALL CHECKS PASSED
```
